# Inverse narrow-width effect from trench fringing capacitance

## Model and result

**Device.** n-channel Si transistor, p-type body, zero source-body bias, channel long enough that each cross-section normal to the current is a two-dimensional problem. The channel, of width $W$, is the top of a silicon mesa between two oxide-filled trenches. The gate underside is one flat plane over mesa and trenches.

**Coordinates at one edge.** The gate plane is $y=0$, with $y$ pointing down. The mesa edge is $x=0$, with $x$ pointing into the trench.

- Silicon top: $y=t_{ox}$, $-W<x<0$.
- Silicon sidewall: $x=0$, $t_{ox}<y<t_f$.
- Trench floor: $y=t_f$. Thus $t_f$ is the full oxide thickness under the gate in the trench, measured from the gate plane.

**Symbols.** $\varepsilon_{ox}$ is the oxide permittivity and $C_{ox}=\varepsilon_{ox}/t_{ox}$. The flat-band voltage $V_{fb}$ is the same for top and sidewall. $\psi_s$ is the surface potential at threshold. $Q_b>0$ is the magnitude of the depletion charge per unit top area. The inversion charge at threshold is left out of the charge balance.

**Common premises.**

1. Top and sidewalls are at the one potential $\psi_s$, so the oxide voltage on all of them is $V=V_g-V_{fb}-\psi_s$.
2. The depletion charge to be balanced is $Q_bW$ per unit channel length.
3. Above the mesa the oxide field is vertical and uniform. The segment $x=0$, $0<y<t_{ox}$ is therefore treated as a field line, and no flux crosses it.
4. The oxide is uniform and free of space charge.
5. Flux from the gate to the trench floor is left out of the balance.

**Result.** For $t_f\gg t_{ox}$ each edge adds, per unit channel length,

$$C_F=\frac{2\varepsilon_{ox}}{\pi}\ln\frac{2t_f}{t_{ox}},$$

and the threshold voltage is

$$V_t=V_{fb}+\psi_s+\frac{Q_b}{C_{ox}}\,\frac{W}{W+F},\qquad F=\frac{2C_F}{C_{ox}}=\frac{4t_{ox}}{\pi}\ln\frac{2t_f}{t_{ox}}.$$

In both derivations $\phi$ denotes the voltage drop from the gate to a point in the oxide: $\phi=0$ on the gate, $\phi=V$ on the silicon. It obeys $\nabla^2\phi=0$. The magnitude of charge per area on the sidewall is $\sigma=-\varepsilon_{ox}\,\partial\phi/\partial x$ at $x=0^+$.

## Derivation A: conformal map and charge balance

**Step 1: map.** Put $\zeta=y+ix$ and

$$\zeta=t_{ox}\cosh(p+iq),\qquad y=t_{ox}\cosh p\cos q,\quad x=t_{ox}\sinh p\sin q .$$

The half-strip $p>0$, $0<q<\pi/2$ covers the quadrant $x>0$, $y>0$ once. Its borders are:

- $q=0$: $x=0$, $y=t_{ox}\cosh p\ge t_{ox}$, the sidewall line;
- $q=\pi/2$: $y=0$, $x=t_{ox}\sinh p$, the gate;
- $p=0$: $x=0$, $y=t_{ox}\cos q$, the segment between gate and silicon corner.

**Step 2: potential.** Laplace's equation keeps its form under the map. The function

$$\phi=V\left(1-\frac{2q}{\pi}\right)$$

is harmonic, equals $V$ on the sidewall and 0 on the gate, and has $\partial\phi/\partial p=0$ on the segment. Lines of constant $p$ are field lines.

**Step 3: edge region.** The foot of the sidewall, $y=t_f$, lies at $p=p_f$ with $\cosh p_f=t_f/t_{ox}$. The field line $p=p_f$ runs from this foot to the gate. On it $y=t_f\cos q\le t_f$, so it stays in the oxide if the trench is wide enough to contain it. Take it as the outer border of the edge region.

**Step 4: capacitance.** Flux is unchanged by the map, so the sidewall charge per unit channel length is

$$\varepsilon_{ox}\int_0^{p_f}\left|\frac{\partial\phi}{\partial q}\right|dp=\frac{2\varepsilon_{ox}V}{\pi}\,p_f .$$

Division by $V$ gives

$$C_F=\frac{2\varepsilon_{ox}}{\pi}\,\mathrm{arcosh}\frac{t_f}{t_{ox}} .$$

With $r=t_f/t_{ox}$, $\mathrm{arcosh}\,r=\ln\left(r+\sqrt{r^2-1}\right)$, which tends to $\ln(2r)$ for $r\gg1$. This is the stated $C_F$.

**Step 5: threshold.** The top and two sidewalls share the voltage $V$. Gauss's law for the whole mesa gives

$$(C_{ox}W+2C_F)(V_t-V_{fb}-\psi_s)=Q_bW .$$

Since $2C_F=C_{ox}F$, division by $C_{ox}(W+F)$ gives the stated $V_t$.

## Derivation B: dual integral equations and least energy

**Step 1: expansion.** Continue the sidewall line to all $y>t_{ox}$ at potential drop $V$, and count its charge down to $t_f$. Write

$$\phi(x,y)=\int_0^\infty A(k)\,e^{-kx}\sin(ky)\,dk .$$

Each term is harmonic and vanishes on the gate. The conditions at $x=0$ are a pair of equations for $A$:

$$\int_0^\infty kA(k)\sin(ky)\,dk=0\quad(0<y<t_{ox}),$$

$$\int_0^\infty A(k)\sin(ky)\,dk=V\quad(y>t_{ox}).$$

Integrals at $x=0$ are understood as limits $x\to0^+$.

**Step 2: a Bessel integral.** The Laplace transform of $J_0$ gives, for $x>0$,

$$\int_0^\infty J_0(kt_{ox})\,e^{-kx+iky}\,dk=\frac{1}{\sqrt{(x-iy)^2+t_{ox}^2}},$$

with the root of positive real part. Let $x\to0^+$ with $y>0$:

- for $y<t_{ox}$ the right side becomes $1/\sqrt{t_{ox}^2-y^2}$, which is real;
- for $y>t_{ox}$ it becomes $i/\sqrt{y^2-t_{ox}^2}$, which is imaginary.

**Step 3: solution.** Try $kA(k)=c\,J_0(kt_{ox})$. The imaginary part of the limiting Bessel integral vanishes for $y<t_{ox}$, so the first equation holds. For the second, define

$$I(y)=\int_0^\infty J_0(kt_{ox})\frac{\sin ky}{k}\,dk,\qquad I(0)=0 .$$

Its derivative is the real part of the limiting Bessel integral: $1/\sqrt{t_{ox}^2-y^2}$ below $t_{ox}$ and 0 above. Hence for $y>t_{ox}$

$$I(y)=\int_0^{t_{ox}}\frac{dy'}{\sqrt{t_{ox}^2-y'^2}}=\frac{\pi}{2},$$

and the second equation requires $c=\frac{2}{\pi}\,V$.

**Step 4: sidewall charge.** The imaginary part above $t_{ox}$ now gives

$$\sigma(y)=\varepsilon_{ox}\int_0^\infty kA(k)\sin(ky)\,dk=\frac{2\varepsilon_{ox}V}{\pi}\frac{1}{\sqrt{y^2-t_{ox}^2}} .$$

The singularity at the corner is integrable. Therefore

$$C_F=\frac1V\int_{t_{ox}}^{t_f}\sigma\,dy=\frac{2\varepsilon_{ox}}{\pi}\ln\frac{t_f+\sqrt{t_f^2-t_{ox}^2}}{t_{ox}}\;\to\;\frac{2\varepsilon_{ox}}{\pi}\ln\frac{2t_f}{t_{ox}}\quad(t_f\gg t_{ox}).$$

**Step 5: energy of a charge split.** Let $Q=Q_bW$. A fraction $\theta$ of it is imaged through the top oxide and $(1-\theta)/2$ through each edge. The field energy per unit channel length is

$$U(\theta)=\frac{\theta^2Q^2}{2C_{ox}W}+\frac{(1-\theta)^2Q^2}{4C_F}.$$

Thomson's theorem selects the split of least energy at fixed $Q$. Setting $dU/d\theta=0$,

$$\frac{\theta}{C_{ox}W}=\frac{1-\theta}{2C_F}\quad\Rightarrow\quad\theta=\frac{C_{ox}W}{C_{ox}W+2C_F}=\frac{W}{W+F}.$$

Both quadratic terms have positive coefficients, so this is a minimum.

**Step 6: threshold.** The minimum energy is $U_{min}=Q^2/[2(C_{ox}W+2C_F)]$. The oxide voltage is its derivative with respect to charge:

$$V=\frac{dU_{min}}{dQ}=\frac{Q}{C_{ox}W+2C_F}=\frac{Q_b}{C_{ox}}\frac{W}{W+F}.$$

Adding $V_{fb}+\psi_s$ gives the stated $V_t$. The factor $W/(W+F)$ is thus the share of the depletion charge that is imaged through the top oxide.

## Width dependence

At fixed $Q_b$, $V_{fb}$ and $\psi_s$,

$$\frac{dV_t}{dW}=\frac{Q_b}{C_{ox}}\frac{F}{(W+F)^2}>0,$$

so the threshold falls as $W$ shrinks. Relative to a wide device,

$$\Delta V_t=-\frac{Q_b}{C_{ox}}\frac{F}{W+F}.$$

At $W=F$ the depletion-charge term is half its wide-device value.

## Numbers for a thick-oxide I/O transistor

**Inputs.** $t_{ox}$ = 7 nm and $T$ = 300 K. The relative permittivity of Si is 11.7 (compiled value, Ioffe Institute). Assumed model parameters:

- trench oxide thickness $t_f$ = 300 nm;
- relative oxide permittivity 3.9;
- uniform acceptor density $N_A$ = 3 × 10¹⁷ cm⁻³, fully ionised;
- intrinsic density $n_i$ = 10¹⁰ cm⁻³;
- flat-band voltage −0.9 V.

**Depletion charge.** With Boltzmann statistics and the threshold criterion $\psi_s=(2k_BT/q)\ln(N_A/n_i)$, $\psi_s$ = 0.890 V. The depletion approximation for the top surface gives

$$Q_b=\sqrt{2\varepsilon_{Si}\,qN_A\psi_s},$$

hence $Q_b/C_{ox}$ = 0.604 V.

**Edge length.** $F$ = 39.7 nm. Using the logarithm in place of arcosh raises $F$ by a fraction 3.1 × 10⁻⁵.

| $W$ (nm) | $W/(W+F)$ | $V_t$ (V) | $\Delta V_t$ (mV) |
|---|---|---|---|
| 1000 | 0.962 | 0.571 | −23.0 |
| 300 | 0.883 | 0.523 | −70.5 |
| 150 | 0.791 | 0.467 | −126 |

The wide-device threshold of this model is 0.594 V.

## What each route assumes

**Both routes** use the five common premises and $t_f\gg t_{ox}$ for the logarithm. The first two of these premises make the silicon a lumped element: one boundary potential and one prescribed charge. Poisson's equation inside the mesa is not solved in two dimensions.

**Derivation A** assumes in addition:

- the field line from the foot of the sidewall bounds the edge region, and the trench is wide enough to contain it;
- the threshold follows from Gauss's law with one common oxide voltage.

**Derivation B** assumes in addition:

- the sidewall line continues below $t_f$ at the same potential, while the charge below $t_f$ is not counted;
- top and edges act as separate capacitors whose energies add, and the fixed charge $Q_bW$ can redistribute among them until the energy is least.

The two edge constructions give the same $C_F$ because the field line bounding the region in A is also a field line of the continued problem in B. Cutting along it changes neither the potential inside nor the charge on the sidewall above $t_f$.